# Where Spin-Orbit Coupling Overtakes Term Splitting in Carbon-like Ions

## Problem

A carbon-like ion has six electrons and a point nucleus of charge $Z$. Its energies follow the Layzer–Bahcall double series, in hartree atomic units,

$$E=Z^2\sum_{n,m}E_{nm}\,Z^{-n}(Z\alpha)^{2m}.$$

The separation of the terms of $2s^22p^2$ starts at order $Z$, and the spin-orbit splitting starts at order $Z^4\alpha^2$. Take as the crossing the charge at which the first-order width of the ³P multiplet, from $J=0$ to $J=2$, equals the ³P–¹D separation.

(a) Estimate this charge from the leading terms. (b) What happens to the states there? (c) How far do the next terms move the estimate?

## Solution

### 1. What the leading terms require

With $\mathbf r=\boldsymbol\rho/Z$, the nonrelativistic Hamiltonian becomes

$$H=Z^2\left[\sum_i\left(-\tfrac12\nabla_{\rho_i}^2-\frac1{\rho_i}\right)+\frac1Z\sum_{i<j}\frac1{\rho_{ij}}\right].$$

At zeroth order the electrons are hydrogenic, so $2s$ and $2p$ are degenerate. The even-parity configurations $1s^22s^22p^2$ and $1s^22p^4$ therefore have the same energy, and the repulsion must be diagonalized among them. Its eigenvalues are $Z$ times pure numbers.

The one-body relativistic energy is of order $Z^4\alpha^2$. Its ratio to the repulsion is governed by

$$x=\frac{Z^4\alpha^2}{Z}=Z^3\alpha^2 .$$

Both $1/Z$ and $(Z\alpha)^2$ can be small while $x$ is of order one. In that regime the coefficients $E_{10}$ and $E_{01}$ must be read as matrices within the complex, and their sum must be diagonalized. Treating spin-orbit coupling as a perturbation on separated terms would give second-order shifts of order $(Z^4\alpha^2)^2/Z=Z^7\alpha^4$, which grow faster than any term with $m=2$ and $n\ge0$ in the series.

### 2. The ³P–¹D separation

Use real orbitals $p_x,p_y,p_z$, with angular parts proportional to $\sqrt3\,n_x$ and so on, normalized to unit average over directions. Expand $1/\rho_{12}$ in Legendre polynomials. For a quadrupole function $f$, the addition theorem gives $\langle P_2(\mathbf n\cdot\mathbf n')f(\mathbf n')\rangle_{\mathbf n'}=f(\mathbf n)/5$. Since $3n_x^2=1+2P_2(n_x)$, the Coulomb and exchange integrals are

$$J_{xx}=F^0+\frac45\langle P_2(n_x)^2\rangle F^2=F^0+\frac4{25}F^2,$$

$$J_{xy}=F^0+\frac45\langle P_2(n_x)P_2(n_y)\rangle F^2=F^0-\frac2{25}F^2,$$

$$K_{xy}=\frac95\langle n_x^2n_y^2\rangle F^2=\frac3{25}F^2.$$

The averages used are $1/5$, $P_2(0)/5=-1/10$ and $1/15$. Here $F^k$ is the radial integral for two $2p$ electrons.

The triplet made from $p_xp_y$ belongs to ³P, the singlet made from $p_xp_y$ belongs to ¹D, and $(p_x^2+p_y^2+p_z^2)/\sqrt3$ is ¹S. Their repulsion energies are

$$\begin{aligned}
{}^3P:&\quad J_{xy}-K_{xy}=F^0-\tfrac5{25}F^2,\\
{}^1D:&\quad J_{xy}+K_{xy}=F^0+\tfrac1{25}F^2,\\
{}^1S:&\quad J_{xx}+2K_{xy}=F^0+\tfrac{10}{25}F^2.
\end{aligned}$$

Write these as $F^0+cF^2/25$, with $c=-5,1,10$. Before configuration mixing, the ³P–¹D separation is $6F^2/25$.

The radial density of $2p$ is $\rho^4e^{-\rho}/24$. The two regions $\rho_1>\rho_2$ and $\rho_1<\rho_2$ contribute equally, so

$$\frac{F^2}{Z}=\frac2{24^2}\int_0^\infty ds\,s^6e^{-s}\int_s^\infty d\rho\,\rho e^{-\rho}
=\frac1{288}\int_0^\infty s^6(s+1)e^{-2s}ds .$$

The last integral is $7!/2^8+6!/2^7=405/16$. Hence $F^2=45Z/512$, and

$$\frac6{25}F^2=\frac{27}{1280}Z=0.02109\,Z\ \text{hartree}.$$

### 3. Does mixing with $2p^4$ change it?

Four $p$ electrons are two holes in a full shell. The full shell has repulsion energy

$$3J_{xx}+12J_{xy}-6K_{xy}=15F^0-\tfrac{30}{25}F^2.$$

One electron interacts with the other five by

$$J_{xx}+4J_{xy}-2K_{xy}=5F^0-\tfrac{10}{25}F^2.$$

Removing two electrons subtracts this twice. The interaction of the removed pair has then been subtracted twice instead of once, so it is added back:

$$E(2p^4)=15F^0-\tfrac{30}{25}F^2-2\left(5F^0-\tfrac{10}{25}F^2\right)+F^0+\tfrac c{25}F^2
=6F^0+\tfrac{c-10}{25}F^2 .$$

The dependence on the term, $cF^2/25$, is the same as in $2p^2$. Interactions with $2s^2$ and with the $1s^2$ core do not depend on the term. The diagonal distance $D$ between the two configurations is therefore common to all three terms:

$$D=5F^0-\tfrac{10}{25}F^2-F^0_{ss}-4F^0_{sp}+\tfrac23G^1+2(e_p-e_s).$$

Here $F^0_{ss}$ and $F^0_{sp}$ are the monopole integrals for $2s2s$ and $2s2p$, and $e_a$ is the direct minus exchange interaction of orbital $a$ with $1s^2$. The core matters because $e_s=0.3978Z$ and $e_p=0.4685Z$ hartree. Numerical evaluation of the integrals gives $D=0.2743Z$ hartree.

The coupling replaces the pair $2s^2$ by a pair $p_i^2$. Its matrix element is the exchange integral $v=G^1/3$, where the factor $1/3$ is the dipole angular average. With $P_{2s}P_{2p}=\rho^3(1-\rho/2)e^{-\rho}/\sqrt{48}$,

$$\frac{G^1}{Z}=\frac2{48}\int_0^\infty ds\,s^4\left(1-\frac s2\right)e^{-s}\int_s^\infty d\rho\left(\rho-\frac{\rho^2}2\right)e^{-\rho}.$$

The inner integral is $[(s+1)-(s^2/2+s+1)]e^{-s}=-s^2e^{-s}/2$. Therefore

$$\frac{G^1}{Z}=-\frac1{48}\left(\frac{6!}{2^7}-\frac{7!}{2^9}\right)=\frac{45}{512},\qquad v=\frac{15}{512}Z.$$

If $p_x$ and $p_y$ are singly occupied, as in the chosen ³P and ¹D states, the new pair can enter only $p_z$, because a pair in $p_x$ or $p_y$ is blocked. Both terms have coupling $v$. For ¹S, each of the three products $p_i^2p_j^2$ is reached in two ways, and the coupling is $2v$.

Each pair of states forms a two-by-two matrix. For ³P and ¹D the lower eigenvalue is depressed by

$$\sqrt{\frac{D^2}{4}+v^2}-\frac D2=0.0031Z\ \text{hartree}.$$

Since both terms drop equally, their separation at order $Z$ remains $27Z/1280$. The ¹S term drops more, by $0.0120Z$ hartree.

### 4. The spin-orbit width

Put $a_0=Z\alpha$. For $n=2$, the point-nucleus Dirac energies, including rest energy and in units of it, are

$$\varepsilon(2p_{3/2})=\sqrt{1-\frac{a_0^2}4},\qquad
\varepsilon(2s_{1/2})=\varepsilon(2p_{1/2})=\sqrt{\frac{1+\sqrt{1-a_0^2}}2}.$$

Their expansions are

$$\begin{aligned}
\varepsilon(2p_{3/2})&=1-\frac{a_0^2}8-\frac{a_0^4}{128}-\frac{a_0^6}{1024}-\cdots,\\
\varepsilon(2p_{1/2})&=1-\frac{a_0^2}8-\frac{5a_0^4}{128}-\frac{21a_0^6}{1024}-\cdots .
\end{aligned}$$

The rest energy is $\alpha^{-2}$ hartree, so subtraction gives

$$E(2p_{3/2})-E(2p_{1/2})=\frac{Z^4\alpha^2}{32}\left[1+\frac58(Z\alpha)^2+\cdots\right].$$

Apart from a constant, the leading one-body relativistic operator is thus $Z^4\alpha^2/32$ times the number of $2p_{3/2}$ electrons. For one $p$ electron, $\mathbf l\cdot\mathbf s$ is $1/2$ for $j=3/2$ and $-1$ for $j=1/2$. The spin-orbit part $\zeta\,\mathbf l\cdot\mathbf s$ therefore splits the levels by $3\zeta/2$, which fixes

$$\zeta=\frac{Z^4\alpha^2}{48}.$$

The same value follows from $\zeta=(\alpha^2Z/2)\langle r^{-3}\rangle$ with $\langle r^{-3}\rangle=Z^3/24$.

Within ³P the operator acts as $A\,\mathbf L\cdot\mathbf S$. In the state with $M_L=M_S=1$, the electrons have $m=1,0$ and both spins up. Then $\zeta\sum m\,m_s=\zeta/2$, so $A=\zeta/2$ and

$$E_J=\frac\zeta4[J(J+1)-4]:\qquad E_0=-\zeta,\quad E_1=-\frac\zeta2,\quad E_2=\frac\zeta2 .$$

The width is $3\zeta/2=Z^4\alpha^2/32$.

In $2p^4$ the corresponding state has $m=1$ doubly occupied and $m=0,-1$ with spin up, which gives $A=-\zeta/2$. The one-body operator cannot connect configurations that differ in two orbitals. The mixed ³P width is therefore multiplied by the difference of the two configuration weights,

$$\frac D{\sqrt{D^2+4v^2}}=0.978 .$$

### 5. The crossing

For pure $2s^22p^2$, the condition is

$$\frac{Z^4\alpha^2}{32}=\frac{27}{1280}Z
\quad\Longrightarrow\quad Z^3\alpha^2=\frac{27}{40}.$$

With $\alpha^{-2}=18778.87$,

$$Z_c=(0.675\times18778.87)^{1/3}=23.3 .$$

The $2p^4$ admixture changes this to 23.5. At the leading crossing, the first-order width and the term separation before spin-orbit mixing are both $27Z_c/1280=0.49$ hartree, or 13.4 eV. The cube root makes the estimate tolerant: a small relative error in the ratio of the two splittings produces one third of that relative error in $Z_c$.

### 6. What happens to the states

Spin-orbit coupling also mixes ³P₂ with ¹D₂. Let $\delta=6F^2/25$ and measure energy from the unsplit ³P term of pure $2s^22p^2$. The diagonal elements are $\zeta/2$ and $\delta$.

The off-diagonal element $w$ follows from the limit $\delta=0$. The two $J=2$ states are then $(\tfrac32,\tfrac12)$ and $(\tfrac32,\tfrac32)$, with spin-orbit energies $\zeta/2-\zeta=-\zeta/2$ and $\zeta/2+\zeta/2=\zeta$. Their product must equal the determinant $-w^2$, so $|w|=\zeta/\sqrt2$. Hence

$$H_{J=2}=\begin{pmatrix}\zeta/2&\zeta/\sqrt2\\ \zeta/\sqrt2&\delta\end{pmatrix}.$$

At the crossing $\zeta=2\delta/3$. The mixing angle satisfies

$$\tan2\theta=\frac{2\zeta/\sqrt2}{\delta-\zeta/2}=\frac{2\sqrt2\,\delta/3}{2\delta/3}=\sqrt2 .$$

Thus $\cos2\theta=1/\sqrt3$, and the singlet weight of the lower state is

$$\sin^2\theta=\frac12\left(1-\frac1{\sqrt3}\right)=0.211 .$$

The lower level is still mainly triplet. Equal weights require equal diagonal elements, $\zeta=2\delta$. This is three times the crossing value of $x$, so the charge is $3^{1/3}Z_c=33.6$. For $\zeta\gg\delta$, the lower eigenvalue is $-\zeta/2$. Its eigenvector has singlet-to-triplet amplitude ratio $-\sqrt2$, and its singlet weight tends to $2/3$.

The change of coupling is therefore gradual, and a different criterion gives a different charge. The table includes the $2p^4$ admixture in the singlet weight. The ratio is that of the pure-configuration width to the ³P–¹D separation, $x/0.675$.

| Case | $Z$ | $x$ | Width/separation | Singlet weight, lower $J=2$ |
|---|---:|---:|---:|---:|
| P⁹⁺ | 15 | 0.180 | 0.27 | 0.017 |
| Equal splittings | 23.3 | 0.675 | 1.00 | 0.206 |
| Equal weights | 33.8 | 2.055 | 3.04 | 0.500 |

For P⁹⁺ the leading separation is $27\times15/1280=0.316$ hartree. The leading width is $15^4/(32\times18778.87)=0.084$ hartree. Their ratio is 0.27, so this ion lies below the crossing.

### 7. How the next terms move the estimate

Relative to the leading splittings, the next corrections are of order $1/Z$ and $(Z\alpha)^2$. Suppose that

$$\zeta\to\zeta\left(1-\frac aZ\right),\qquad F^2\to F^2\left(1-\frac bZ\right).$$

The crossing condition becomes, to first order in $1/Z$,

$$Z^3\left(1-\frac{a-b}Z\right)=Z_c^3
\quad\Longrightarrow\quad Z\simeq Z_c+\frac{a-b}3 .$$

For a constant screening charge $\sigma$, the nuclear charge is replaced by $Z-\sigma$. Then $\zeta\propto(Z-\sigma)^4$ and $F^2\propto Z-\sigma$, giving $a=4\sigma$, $b=\sigma$ and a shift of $\sigma$. Screening raises the crossing because it weakens spin-orbit coupling more than it weakens the term separation.

A more detailed model places a $2p$ electron in the spherical Hartree potential of hydrogenic $1s^22s^22p$. The potential changes the orbital, and its gradient also enters $\zeta$. The calculation gives $a=8.6$ and $b=3.0$, hence

$$Z\simeq23.3+\frac{8.6-3.0}3=25.2 .$$

Solving the same model without linearizing in $1/Z$ gives 25.3. For P⁹⁺ it reduces the width-to-separation ratio from 0.27 to 0.17, so the leading ratio is a poor guide at that charge.

This model omits exchange, second-order correlation and most of the two-body magnetic interactions: the Hartree gradient in $\zeta$ is the spherical direct part of the two-body spin-orbit term, but its nonspherical direct part, its exchange part, spin-other-orbit and spin-spin are left out. All three enter at the same orders as the screening. Exchange, like the Hartree potential, is part of the $1/Z$ perturbation; it alters the $2p$ orbital at relative order $1/Z$ and so changes both $a$ and $b$. Second-order correlation contributes at order $Z^0$, and the magnetic interactions at order $Z^3\alpha^2$. The model therefore indicates the size of the screening shift, and does not supply the complete next coefficients. By comparison, the higher one-body relativistic correction is small: at $Z_c$ the Dirac splitting exceeds $Z^4\alpha^2/32$ by 1.8%, which by itself lowers the crossing by about 0.6%. At the same relative order $(Z\alpha)^2$, relativity also changes the orbitals in the repulsion integrals: with hydrogenic Dirac $2p$ densities, $F^2$ at $Z_c$ rises by 0.2 to 0.8% depending on the $j$ values, which raises the crossing by about 0.1 to 0.3% and offsets part of that shift.

**Answer.** The leading series places the equality of splittings at $Z\approx23$, and the screening model moves it to about 25. Equal singlet and triplet weights in the lower $J=2$ level come later, near $Z=34$ at leading order. The numerical check diagonalizes the full set of four-electron determinants in the $n=2$ shell and compares it with the formulas above.

## Values computed for the example and the checks

```
alpha = 0.007297353; 1/alpha^2 = 18778.87 (no unit)
F2(2p,2p)/Z = 0.0878906 hartree
G1(2s,2p)/Z = 0.0878906 hartree
zeta/(alpha^2 Z^4) = 0.0208333 hartree
core energy of 2s, divided by Z = 0.397805 hartree
core energy of 2p, divided by Z = 0.468526 hartree
configuration distance D/Z = 0.274254 hartree
mixing drop of 3P and 1D, divided by Z = 0.003095 hartree
mixing drop of 1S, divided by Z = 0.011994 hartree
3P-1D separation/Z = 0.0210938 hartree
1D-1S separation/Z = 0.022741 hartree
3P width/(alpha^2 Z^4), pure 2s2 2p2 = 0.031250 hartree
width factor from 2p4 admixture = 0.97793 (no unit)
crossing x = 0.6750; Z = 23.32 (no unit)
crossing Z with 2p4 admixture = 23.49 (no unit)
common splitting at leading crossing = 0.4918 hartree
common splitting at leading crossing = 13.38 eV
lower J=2 singlet weight there, pure = 0.2113 (no unit)
lower J=2 singlet weight there, full = 0.2058 (no unit)
equal J=2 weights, pure: x = 2.0250, Z = 33.63
equal J=2 weights, full: x = 2.0546, Z = 33.79
Dirac/leading fine structure at crossing = 1.0184 (no unit)
screening coefficient a of zeta = 8.625 (no unit)
screening coefficient b of F2 = 3.024 (no unit)
crossing Z with linear screening shift = 25.18 (no unit)
crossing Z in screened model = 25.34 (no unit)
P9+: Z = 15, x = 0.1797 (no unit)
P9+: leading 3P-1D separation = 0.3164 hartree
P9+: leading 3P width = 0.0842 hartree
P9+: leading width/separation = 0.266 (no unit)
P9+: screened width/separation = 0.166 (no unit)
P9+: lower J=2 singlet weight, full = 0.0172 (no unit)
```
